**Transverse energy of a channelled ion: friction law and neglected scattering**

The program tests the law $E_\perp/E_{\perp,0}=\sqrt{E/E_0}$ for an ion in a harmonic planar channel with weak isotropic friction and no random scattering. Here $E_\perp$ is the kinetic plus potential energy across the channel, and $E$ is the total energy including $E_\perp$. It integrates the equations of motion and asserts the law for cycle averages, the linear fall with depth, the ripple within a cycle, and the scalings of amplitude, angle and wavelength. It also asserts how the exponent changes with unequal frictions, an anharmonic well and friction that grows towards the walls. The heating formula is compared with integrated second moments and, for thermal wall displacements, with a random sampling of 15 000 ions. In the output the fitted exponent is 0.50005, and $E_\perp$ falls from 12.5 eV to 6.24 eV as $E$ drops to about a quarter. With thermal scattering estimated from the harmonic mid-plane stiffness, the mean $E_\perp$ at quarter energy is about 10 eV; adding a ceiling for electronic scattering raises it to about 12 eV. These figures hold for the harmonic model only and are far too low for a real silicon channel. There the force fluctuates much more strongly near the wall atoms: Molière potentials give roughly 16 to 35 times the harmonic thermal heating over a swing of 0.5 Å. This outweighs the friction cooling from the start, so the mean $E_\perp$ rises instead of falling. The parameters are rough values in the regime of boron in silicon.

## Verification by program

```python
"""Transverse energy of a channelled ion under weak isotropic friction.

Result under test: in a harmonic planar channel U = k x^2/2 with friction
force -gamma*v on both velocity components and no random scattering, the
cycle-averaged transverse energy E_perp = M vx^2/2 + U follows
    E_perp / E_perp(0) = sqrt(E / E(0)),   E = M vz^2/2 + E_perp,
for gamma/M << omega = sqrt(k/M) and E_perp << E.
Symbols: x across the channel, z along it, M ion mass, Gamma = gamma/M,
stop_range = v0/Gamma. Internal units are atomic units (hbar = m_e = e = 1).
The parameters are round, rough values in the regime of boron in silicon.
"""
import numpy as np
from scipy.constants import physical_constants as pc
from scipy.integrate import solve_ivp

EV = 1.0 / pc["Hartree energy in eV"][0]              # one eV in hartree
ANG = 1e-10 / pc["Bohr radius"][0]                    # one angstrom in bohr
AMU = pc["atomic mass constant"][0] / pc["electron mass"][0]

# Chosen inputs
mass_u, energy_ev, stiff_ev, x0_ang, stop_ev = 11.0, 1.0e5, 100.0, 0.5, 15.0
kappa_ang, beta_ang = 2.0, 1.0       # anharmonicity, friction profile
density_ang = 0.2                    # valence electrons per cubic angstrom
u_ang, seg_ang = 0.08, 5.0           # thermal rms shift, segment length
wall_mass_u = 28.0

M = mass_u * AMU
k = stiff_ev * EV / ANG**2
x0 = x0_ang * ANG
v0 = np.sqrt(2 * energy_ev * EV / M)
gamma = stop_ev * EV / ANG / v0
Gamma = gamma / M
omega = np.sqrt(k / M)
period = 2 * np.pi / np.sqrt(omega**2 - Gamma**2 / 4)
stop_range = v0 / Gamma
eperp0 = 0.5 * k * x0**2
n_cycles = int(round(np.log(2) / Gamma / period))
n_samp = 64
times = np.arange(n_cycles * n_samp + 1) * period / n_samp


def simulate(ratio=1.0, beta=0.0, kappa=0.0):
    """Integrate the motion; ratio = transverse/longitudinal friction."""
    def rhs(t, y):
        x, vx, z, vz = y
        g = Gamma * (1 + beta * x * x)
        force = k * np.sinh(kappa * x) / kappa if kappa else k * x
        return [vx, -force / M - ratio * g * vx, vz, -g * vz]
    sol = solve_ivp(rhs, (0, times[-1]), [x0, 0, 0, v0], method="DOP853",
                    t_eval=times, rtol=1e-10, atol=1e-12)
    assert sol.success
    x, vx, z, vz = sol.y
    if kappa:
        pot = k / kappa**2 * (np.cosh(kappa * x) - 1)
    else:
        pot = 0.5 * k * x**2
    ep = 0.5 * M * vx**2 + pot
    return x, vx, z, vz, ep, ep + 0.5 * M * vz**2


def cycle_mean(values):
    """Trapezoidal mean over each successive damped period."""
    out = []
    for i in range(n_cycles):
        w = values[i * n_samp:(i + 1) * n_samp + 1]
        out.append((w.sum() - 0.5 * (w[0] + w[-1])) / n_samp)
    return np.array(out)


def end_slope(ep, et):
    a, b = cycle_mean(ep), cycle_mean(et)
    return np.log(a[-1] / a[0]) / np.log(b[-1] / b[0])


# Main law against direct integration
x, vx, z, vz, ep, et = simulate()
ep_mean, et_mean = cycle_mean(ep), cycle_mean(et)
law_dev = np.max(np.abs(ep_mean / ep_mean[0]
                        / np.sqrt(et_mean / et_mean[0]) - 1))
slope = end_slope(ep, et)
assert law_dev < 2e-4                # E_perp/E is of this order
assert abs(slope - 0.5) < 2e-4

# Exact statement at whole periods, and linear fall with depth
whole = slice(None, None, n_samp)
strobe = ep[whole] / ep[0] / (vz[whole] / v0)
assert np.max(np.abs(strobe - 1)) < 1e-6
assert np.max(np.abs(ep[whole] / ep[0] - (1 - z[whole] / stop_range))) < 1e-6

# Ripple within a cycle
scaled = ep * np.exp(Gamma * times)
ripple = (scaled.max() - scaled.min()) / (scaled.max() + scaled.min())
assert abs(ripple / (Gamma / (2 * omega)) - 1) < 0.01   # finite sampling

# Amplitude, angle and wavelength scalings
assert np.allclose(x[whole] / x0, (et[whole] / et[0])**0.25, rtol=1e-3)
angle = np.abs(vx) / vz
angle_first, angle_last = angle[:n_samp].max(), angle[-n_samp:].max()
energy_ratio = et_mean[-1] / et_mean[0]
assert abs(angle_last / angle_first * energy_ratio**0.25 - 1) < 0.01
wave_first = z[n_samp] - z[0]
wave_last = z[-1] - z[-1 - n_samp]
assert abs(wave_last / wave_first / np.sqrt(energy_ratio) - 1) < 1e-3

# Unequal frictions change the exponent
slope_aniso = end_slope(*simulate(ratio=1.5)[4:])
assert abs(slope_aniso - 0.75) < 1e-3

# Anharmonic well: exponent equals mean transverse kinetic share
kappa = kappa_ang / ANG


def kinetic_share(energy):
    amp = np.arccosh(1 + energy * kappa**2 / k) / kappa
    phi = (np.arange(2000) + 0.5) / 2000 * np.pi - np.pi / 2
    pos, dx = amp * np.sin(phi), np.cos(phi)
    speed = np.sqrt(2 / M * (energy - k / kappa**2
                             * (np.cosh(kappa * pos) - 1)))
    return 0.5 * M * np.sum(speed * dx) / np.sum(dx / speed) / energy


ep_anh, et_anh = simulate(kappa=kappa)[4:]
share_start, share_end = kinetic_share(ep_anh[0]), kinetic_share(ep_anh[-1])
slope_anh = end_slope(ep_anh, et_anh)
assert 0.5 < share_end < slope_anh < share_start

# Friction that grows towards the walls
beta = beta_ang / ANG**2


def profile_exponent(energy):
    ba2 = beta * 2 * energy / k
    return 0.5 * (1 + ba2 / 4) / (1 + ba2 / 2)


ep_pro, et_pro = simulate(beta=beta)[4:]
slope_pro = end_slope(ep_pro, et_pro)
assert profile_exponent(ep_pro[0]) < slope_pro < profile_exponent(ep_pro[-1])

# Electron kicks: rate f(q)*(q.v) for q.v > 0, explicit angular quadrature
k_fermi = (3 * np.pi**2 * density_ang / ANG**3)**(1 / 3)
node, weight = np.polynomial.legendre.leggauss(60)
q = k_fermi * (node + 1)
wq = k_fermi * weight
mu, wmu = (node + 1) / 2, weight / 2
phi = 2 * np.pi * np.arange(16) / 16
Q, MU, PHI = np.meshgrid(q, mu, phi, indexing="ij")
vol = (wq[:, None, None] * wmu[None, :, None] * 2 * np.pi / 16) * Q**2
f_q = 1 / (Q * (Q**2 + 4 * k_fermi / np.pi)**2)
rate = f_q * Q * MU * v0 * vol
drag = np.sum(Q * MU * rate)
spread = np.sum((Q * np.sqrt(1 - MU**2) * np.cos(PHI))**2 * rate)
q_mean = np.sum(Q**3 * f_q * vol) / np.sum(Q**2 * f_q * vol)
assert abs(spread / (3 / 8 * q_mean * drag) - 1) < 1e-8
assert q_mean < 2 * k_fermi

# Heating strengths relative to friction cooling at entry. The thermal term
# uses the harmonic stiffness k; real wall atoms heat many times more.
q_ceiling = 2 * k_fermi
u, seg = u_ang * ANG, seg_ang * ANG
r_e = 3 * q_ceiling * v0 / (16 * eperp0)
r_n = k**2 * u**2 * seg / (4 * gamma * v0 * eperp0)


def heated(s, re, rn):
    return s * (1 + re * np.log(1 / s) + rn / 2 * (1 / s**2 - 1))


# Second moments of the noisy oscillator, integrated from the definition
def moments(t, y):
    xx, xv, vv = y
    v = v0 * np.exp(-Gamma * t)
    noise = 3 / 8 * gamma * v * q_ceiling + k**2 * u**2 * seg / (2 * v)
    return [2 * xv, vv - omega**2 * xx - Gamma * xv,
            -2 * omega**2 * xv - 2 * Gamma * vv + noise / M**2]


mom = solve_ivp(moments, (0, times[-1]), [x0**2, 0, 0], method="DOP853",
                rtol=1e-9, atol=1e-13)
assert mom.success
mom_ratio = 0.5 * M * (mom.y[2, -1] + omega**2 * mom.y[0, -1]) / eperp0
s_end = np.exp(-Gamma * times[-1])
assert abs(mom_ratio / heated(s_end, r_e, r_n) - 1) < 5e-3  # cycle ripple

# Thermal wall shifts sampled segment by segment for many ions
rng = np.random.default_rng(7)
n_ions = 15000
n_seg = int(0.5 * stop_range / seg)
pos, vel = np.full(n_ions, x0), np.zeros(n_ions)
for i in range(n_seg):
    dt = seg / (v0 * (1 - (i + 0.5) * seg / stop_range))
    shift = 0.5 * u * (rng.standard_normal(n_ions)
                       + rng.standard_normal(n_ions))
    c, s = np.cos(omega * dt), np.sin(omega * dt)
    rel = pos - shift
    pos = shift + rel * c + vel / omega * s
    vel = (vel * c - rel * omega * s) * np.exp(-Gamma * dt)
mc_ratio = np.mean(0.5 * M * vel**2 + 0.5 * k * pos**2) / eperp0
s_mc = 1 - n_seg * seg / stop_range
assert abs(mc_ratio / heated(s_mc, 0, r_n) - 1) < 0.03  # sampling noise

# Mid-plane recoil loss to wall atoms at quarter energy. Smooth exponential
# walls make this a low estimate; it grows with the swing towards the walls.
v_half = v0 / 2
recoil = k**2 * seg / (4 * kappa**2 * wall_mass_u * AMU * v_half**2)
cool = eperp0 / stop_range
to_eva = ANG / EV

print(f"ion mass: {mass_u:.0f} u; wall atom mass: {wall_mass_u:.0f} u")
print(f"initial longitudinal energy: {energy_ev:.0f} eV")
print(f"channel stiffness k: {stiff_ev:.0f} eV/A^2")
print(f"entry offset: {x0_ang:.2f} A")
print(f"initial stopping: {stop_ev:.1f} eV/A")
print(f"initial speed v0: {v0:.4f} a.u.")
print(f"friction coefficient gamma: {gamma:.4f} a.u.")
print(f"Gamma: {Gamma:.4e} a.u.; omega: {omega:.4e} a.u.")
print(f"Gamma/omega: {Gamma/omega:.3e}")
print(f"initial E_perp: {eperp0/EV:.3f} eV")
print(f"initial E_perp/E: {ep[0]/et[0]:.3e}")
print(f"extrapolated range R: {stop_range/ANG:.0f} A"
      f" = {stop_range/ANG/10:.0f} nm")
print(f"quarter-energy depth R/2: {stop_range/2/ANG:.0f} A"
      f" = {stop_range/2/ANG/10:.0f} nm")
print(f"E_perp by law at quarter energy: {eperp0/2/EV:.3f} eV")
print("cycle | depth A | E eV | E_perp integrated eV | law eV")
for n in np.linspace(0, n_cycles, 5).round().astype(int):
    j = n * n_samp
    law = ep[0] * np.sqrt(et[j] / et[0])
    print(f"{n:3d} | {z[j]/ANG:.0f} | {et[j]/EV:.0f} | "
          f"{ep[j]/EV:.4f} | {law/EV:.4f}")
print(f"fitted exponent, isotropic friction: {slope:.5f}")
print(f"largest relative deviation from law: {law_dev:.1e}")
print(f"relative ripple in a cycle: {ripple:.2e}")
print(f"Gamma/(2 omega): {Gamma/(2*omega):.2e}")
print(f"amplitude at last cycle end: {x[-1]/ANG:.4f} A")
print(f"largest angle, first cycle: {np.degrees(angle_first):.3f} deg")
print(f"largest angle, last cycle: {np.degrees(angle_last):.3f} deg")
print(f"wavelength, first cycle: {wave_first/ANG:.1f} A")
print(f"wavelength, last cycle: {wave_last/ANG:.1f} A")
print(f"exponent, transverse friction x1.5: {slope_aniso:.4f}")
print(f"anharmonic kappa: {kappa_ang:.1f} 1/A; exponent: {slope_anh:.4f}")
print(f"anharmonic share start, end: {share_start:.4f}, {share_end:.4f}")
print(f"friction beta: {beta_ang:.1f} 1/A^2; exponent: {slope_pro:.4f}")
print(f"transverse quanta E_perp/omega at entry: {eperp0/omega:.0f}")
print(f"mid-plane recoil loss at quarter energy: {recoil*to_eva:.4f} eV/A")
print(f"friction stopping there: {gamma*v_half*to_eva:.2f} eV/A")
print(f"electron density: {density_ang:.2f} 1/A^3")
print(f"k_F: {k_fermi:.3f} a.u.; v0/k_F: {v0/k_fermi:.3f}")
print(f"screened-model mean q: {q_mean:.3f} a.u.; ceiling: {q_ceiling:.3f}")
print(f"thermal shift u: {u_ang:.2f} A; segment d: {seg_ang:.1f} A")
print(f"friction cooling at entry: {cool*to_eva:.2e} eV/A")
print(f"electron heating ceiling: {r_e*cool*to_eva:.2e} eV/A")
print(f"thermal heating at entry (harmonic): {r_n*cool*to_eva:.2e} eV/A")
print(f"r_e ceiling: {r_e:.3f}; r_n: {r_n:.3f}")
print("E_perp at quarter energy with heating, harmonic model:")
print(f"  electrons only (ceiling): {heated(.5, r_e, 0)*eperp0/EV:.2f} eV")
print(f"  thermal shifts only: {heated(.5, 0, r_n)*eperp0/EV:.2f} eV")
print(f"  both: {heated(.5, r_e, r_n)*eperp0/EV:.2f} eV")
print(f"sampled/formula, thermal only: {mc_ratio/heated(s_mc, 0, r_n):.3f}")
print("tests ok")
```

Running it gives:

```
ion mass: 11 u; wall atom mass: 28 u
initial longitudinal energy: 100000 eV
channel stiffness k: 100 eV/A^2
entry offset: 0.50 A
initial stopping: 15.0 eV/A
initial speed v0: 0.6054 a.u.
friction coefficient gamma: 0.4818 a.u.
Gamma: 2.4028e-05 a.u.; omega: 7.1639e-03 a.u.
Gamma/omega: 3.354e-03
initial E_perp: 12.500 eV
initial E_perp/E: 1.250e-04
extrapolated range R: 13333 A = 1333 nm
quarter-energy depth R/2: 6667 A = 667 nm
E_perp by law at quarter energy: 6.250 eV
cycle | depth A | E eV | E_perp integrated eV | law eV
  0 | 0 | 100013 | 12.5000 | 12.5000
  8 | 2069 | 71388 | 10.5606 | 10.5608
 16 | 3816 | 50956 | 8.9222 | 8.9224
 25 | 5461 | 34871 | 7.3807 | 7.3810
 33 | 6682 | 24891 | 6.2356 | 6.2360
fitted exponent, isotropic friction: 0.50005
largest relative deviation from law: 6.1e-05
relative ripple in a cycle: 1.68e-03
Gamma/(2 omega): 1.68e-03
amplitude at last cycle end: 0.3531 A
largest angle, first cycle: 0.646 deg
largest angle, last cycle: 0.905 deg
wavelength, first cycle: 278.1 A
wavelength, last cycle: 141.7 A
exponent, transverse friction x1.5: 0.7500
anharmonic kappa: 2.0 1/A; exponent: 0.5111
anharmonic share start, end: 0.5150, 0.5078
friction beta: 1.0 1/A^2; exponent: 0.4797
transverse quanta E_perp/omega at entry: 64
mid-plane recoil loss at quarter energy: 0.0246 eV/A
friction stopping there: 7.50 eV/A
electron density: 0.20 1/A^3
k_F: 0.957 a.u.; v0/k_F: 0.632
screened-model mean q: 1.312 a.u.; ceiling: 1.915
thermal shift u: 0.08 A; segment d: 5.0 A
friction cooling at entry: 9.37e-04 eV/A
electron heating ceiling: 4.44e-04 eV/A
thermal heating at entry (harmonic): 4.00e-04 eV/A
r_e ceiling: 0.473; r_n: 0.427
E_perp at quarter energy with heating, harmonic model:
  electrons only (ceiling): 8.30 eV
  thermal shifts only: 10.25 eV
  both: 12.30 eV
sampled/formula, thermal only: 0.991
tests ok
```
